# Effective permittivity of a dielectric gap with plasma-damaged sidewalls: verification in Python

```python
"""
Result under test: a gap of width d filled with flat layers (thickness t_i,
relative permittivity k_i), with the field normal to the layers, has
    d / k_eff = sum_i t_i / k_i.
For 30 A (k=4.5) + 140 A (k=2.4) + 30 A (k=4.5) this gives k_eff = 120/43.

Independent road: a two-dimensional finite-element solution of
div(k grad phi) = 0 between two plates. The capacitance follows from the field
energy and from the plate charge; no layer formula enters the solver.
Lengths are in angstrom; phi is the energy of a unit positive charge in eV.
"""
from fractions import Fraction
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.constants import e, epsilon_0, pi, angstrom

CELL = 5.0                                      # element edge, angstrom
E2 = e / (4 * pi * epsilon_0) / angstrom        # e^2 in eV angstrom
ELEMENT = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                    [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6.0


def profile(layers):
    """Permittivity of each cell along the stacking direction."""
    return np.concatenate([np.full(int(round(t / CELL)), float(k))
                           for t, k in layers])


def solve_gap(kmap, drop):
    """Plates at the two x ends; no flux through the two y ends."""
    nx, ny = kmap.shape
    ix, iy = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    first = (ix * (ny + 1) + iy).ravel()
    corners = np.stack([first, first + ny + 1, first + ny + 2, first + 1], 1)
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    values = (kmap.ravel()[:, None] * ELEMENT.ravel()[None, :]).ravel()
    size = (nx + 1) * (ny + 1)
    stiff = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsr()
    phi = np.zeros(size)
    left = np.arange(ny + 1)
    phi[left] = drop
    free = np.arange(ny + 1, nx * (ny + 1))
    rhs = -(stiff @ phi)[free]
    phi[free] = spsolve(stiff[free][:, free].tocsc(), rhs)
    height, width = ny * CELL, nx * CELL
    flux = stiff @ phi
    local = phi[corners]
    cell_energy = 0.5 * kmap.ravel() * np.einsum(
        "ni,ij,nj->n", local, ELEMENT, local)
    energy_by_x = cell_energy.reshape(nx, ny).sum(1) / (4 * pi * E2 * height)
    charge = flux[left].sum() / (4 * pi * E2 * height)
    k_energy = 2 * energy_by_x.sum() * 4 * pi * E2 * width / drop**2
    return k_energy, charge, energy_by_x, phi.reshape(nx + 1, ny + 1)


def normal_field_k(layers):
    """Finite-element k_eff for a field crossing the layers."""
    kmap = np.repeat(profile(layers)[:, None], 8, axis=1)
    return solve_gap(kmap, 1.0)[0]


def series_k(layers):
    """Derived formula for a field crossing the layers."""
    return sum(t for t, k in layers) / sum(t / k for t, k in layers)


t_dam, t_core, k_dam, k_core, drop = 30.0, 140.0, 4.5, 2.4, 1.0
width = 2 * t_dam + t_core
stack = [(t_dam, k_dam), (t_core, k_core), (t_dam, k_dam)]

# Main result: energy route, charge route and exact fraction
kmap = np.repeat(profile(stack)[:, None], 8, axis=1)
k_fem, charge_fem, energy_x, phi = solve_gap(kmap, drop)
k_eff = series_k(stack)
assert abs(k_fem - k_eff) < 1e-9
exact = Fraction(200) / (Fraction(60) / Fraction(9, 2)
                         + Fraction(140) / Fraction(12, 5))
assert exact == Fraction(120, 43) and abs(k_fem - float(exact)) < 1e-9
assert round(k_fem, 2) == 2.79

# Plate charge, also against the SI expression
charge = k_eff * drop / (4 * pi * E2 * width)
charge_si = charge * e / angstrom**2
assert abs(charge_fem / charge - 1) < 1e-9
assert abs(charge_si / (epsilon_0 * k_fem * drop / (width * angstrom)) - 1) < 1e-9

# Drops, fields and energy shares in the layers
D = drop / sum(t / k for t, k in stack)
drop_dam, drop_core = D * t_dam / k_dam, D * t_core / k_core
n1, n2 = int(t_dam / CELL), int((t_dam + t_core) / CELL)
assert np.allclose(phi[0] - phi[n1], drop_dam, atol=1e-10)
assert np.allclose(phi[n1] - phi[n2], drop_core, atol=1e-10)
energy = energy_x.sum()
assert abs(energy_x[:n1].sum() / energy - drop_dam / drop) < 1e-9
assert abs(energy_x[n1:n2].sum() / energy - drop_core / drop) < 1e-9
assert abs(energy / (0.5 * charge * drop) - 1) < 1e-9

# Layer order does not matter; an unequal stack obeys the same law
one_sided = [(2 * t_dam, k_dam), (t_core, k_core)]
assert abs(normal_field_k(one_sided) - k_fem) < 1e-9
unequal = [(20.0, 6.0), (75.0, 2.0), (45.0, 3.5), (60.0, 1.5)]
assert abs(normal_field_k(unequal) - series_k(unequal)) < 1e-9

# Field along the layers: thickness-weighted mean
k_along = sum(t * k for t, k in stack) / width
map_along = np.repeat(profile(stack)[None, :], 40, axis=0)
k_along_fem = solve_gap(map_along, drop)[0]
assert abs(k_along_fem - k_along) < 1e-9
assert k_along_fem > k_fem + 0.2

# Upper limit for very large damaged k; finite k=1e6 leaves about 1e-6
k_limit = k_core * width / t_core
huge = [(t_dam, 1e6), (t_core, k_core), (t_dam, 1e6)]
assert abs(normal_field_k(huge) - k_limit) < 1e-5

# Repair of the outer half of each damaged layer
half = t_dam / 2
repaired = [(half, k_core), (half, k_dam), (t_core, k_core),
            (half, k_dam), (half, k_core)]
k_rep = normal_field_k(repaired)
s = 2 * half
k_rep_formula = 1 / (1 / k_core - s / width * (1 / k_core - 1 / k_dam))
assert abs(k_rep - k_rep_formula) < 1e-9
removed = (k_fem - k_rep) / (k_fem - k_core)
assert removed > 0.5

# Convexity in damaged thickness, from solved gaps only
scan = []
for t in np.arange(5.0, 96.0, 10.0):
    scan.append(normal_field_k([(t, k_dam), (width - 2 * t, k_core), (t, k_dam)]))
assert np.all(np.diff(scan, 2) > 0)

print(f"Gap width: {width:.0f} angstrom")
print(f"Damaged layer thickness, each: {t_dam:.0f} angstrom")
print(f"Core thickness: {t_core:.0f} angstrom")
print(f"Damaged k: {k_dam:.1f} (dimensionless)")
print(f"Core k: {k_core:.1f} (dimensionless)")
print(f"Energy difference per unit charge: {drop:.1f} eV")
print(f"e^2: {E2:.4f} eV angstrom")
print(f"t/k of each damaged layer: {t_dam / k_dam:.4f} angstrom")
print(f"t/k of core: {t_core / k_core:.4f} angstrom")
print(f"Sum of t/k: {width / k_eff:.4f} angstrom")
print(f"k_eff exact fraction: {exact} (dimensionless)")
print(f"k_eff from layer formula: {k_eff:.4f} (dimensionless)")
print(f"k_eff from finite elements: {k_fem:.4f} (dimensionless)")
print(f"Rise over core k: {100 * (k_eff / k_core - 1):.2f} percent")
print(f"Common D = k E, per unit charge: {D:.6f} eV/angstrom")
print(f"Drop in each damaged layer: {drop_dam:.4f} eV")
print(f"Drop in core: {drop_core:.4f} eV")
print(f"Field in damaged layers: {D / k_dam:.6f} eV/angstrom")
print(f"Field in core: {D / k_core:.6f} eV/angstrom")
print(f"Energy share of each damaged layer: {100 * energy_x[:n1].sum() / energy:.2f} percent")
print(f"Energy share of core: {100 * energy_x[n1:n2].sum() / energy:.2f} percent")
print(f"Plate charge per area: {charge:.4e} e/angstrom^2")
print(f"Plate charge per area, converted: {charge_si:.4e} C/m^2")
print(f"Field energy per area: {energy:.4e} eV/angstrom^2")
print(f"k for field along layers, formula: {k_along:.4f} (dimensionless)")
print(f"k for field along layers, finite elements: {k_along_fem:.4f} (dimensionless)")
print(f"k_eff limit for very large damaged k: {k_limit:.4f} (dimensionless)")
print(f"Damaged thickness left per side after repair: {half:.0f} angstrom")
print(f"k_eff after half repair: {k_rep:.4f} (dimensionless)")
print(f"Part of the rise removed by half repair: {100 * removed:.2f} percent")
print("verified")
```

It prints:

```
Gap width: 200 angstrom
Damaged layer thickness, each: 30 angstrom
Core thickness: 140 angstrom
Damaged k: 4.5 (dimensionless)
Core k: 2.4 (dimensionless)
Energy difference per unit charge: 1.0 eV
e^2: 14.3996 eV angstrom
t/k of each damaged layer: 6.6667 angstrom
t/k of core: 58.3333 angstrom
Sum of t/k: 71.6667 angstrom
k_eff exact fraction: 120/43 (dimensionless)
k_eff from layer formula: 2.7907 (dimensionless)
k_eff from finite elements: 2.7907 (dimensionless)
Rise over core k: 16.28 percent
Common D = k E, per unit charge: 0.013953 eV/angstrom
Drop in each damaged layer: 0.0930 eV
Drop in core: 0.8140 eV
Field in damaged layers: 0.003101 eV/angstrom
Field in core: 0.005814 eV/angstrom
Energy share of each damaged layer: 9.30 percent
Energy share of core: 81.40 percent
Plate charge per area: 7.7112e-05 e/angstrom^2
Plate charge per area, converted: 1.2355e-03 C/m^2
Field energy per area: 3.8556e-05 eV/angstrom^2
k for field along layers, formula: 3.0300 (dimensionless)
k for field along layers, finite elements: 3.0300 (dimensionless)
k_eff limit for very large damaged k: 3.4286 (dimensionless)
Damaged thickness left per side after repair: 15 angstrom
k_eff after half repair: 2.5806 (dimensionless)
Part of the rise removed by half repair: 53.76 percent
verified
```
